# Büttiker-Landauer Time of Thin Silica with Its First Correction: test program

```python
# Result under test: the Buttiker-Landauer traversal time of an opaque barrier,
#     tau = m d / (hbar kappa),
# is about 1 fs for d = 1.5 nm, m = 0.5 electron masses, kappa = 6.4 / nm.
# d: thickness; m: tunnelling mass; kappa: decay rate of the amplitude;
# phi: barrier height above the electron energy; t: transmission amplitude.
# Tau governs the sidebands made by a weak modulation V1 cos(omega t) of the
# barrier. Units inside the program: nm, eV, fs, masses in electron masses.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import ai_zeros

HBAR = sc.hbar / sc.e * 1e15                    # eV fs
H2M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18       # hbar^2/m_e in eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm

thickness, mass, kappa = 1.5, 0.5, 6.4
phi = H2M * kappa**2 / (2 * mass)


def traversal_time(d):
    return HBAR * mass * d / (H2M * kappa)


tau = traversal_time(thickness)
opacity = kappa * thickness


def matched_state(energy, barrier_top, d, lead_mass):
    """Unit wave from the left: t (taken at x=d), inner wave, lead k."""
    k = np.sqrt(2 * lead_mass * energy / H2M)
    q = np.sqrt(2 * mass * (barrier_top - energy) / H2M)
    s = 1j * k * mass / (lead_mass * q)

    def unnormalized(x):
        return 0.5 * ((1 - s) * np.exp(q * (d - x))
                      + (1 + s) * np.exp(-q * (d - x)))
    slope = 0.5 * q * (-(1 - s) * np.exp(q * d) + (1 + s) * np.exp(-q * d))
    incident = 0.5 * (unnormalized(0.0)
                      + slope * lead_mass / (mass * 1j * k))
    return 1 / incident, lambda x: unnormalized(x) / incident, k


# --- Sidebands from the first-order scattering integral -----------------
nodes, weights = np.polynomial.legendre.leggauss(400)
test_energy = 1.5       # eV, leads with the barrier mass


def sideband(d, sign, photon):
    """|t_sideband/t| * 2 hbar omega / V1, by quadrature over the barrier."""
    top = test_energy + phi
    t0, wave, _ = matched_state(test_energy, top, d, mass)
    _, mirror, k = matched_state(test_energy + sign * photon, top, d, mass)
    x = 0.5 * d * (nodes + 1)
    overlap = 0.5 * d * np.sum(weights * wave(x) * mirror(d - x))
    hbar_velocity = H2M * k / mass
    return abs(overlap / (hbar_velocity * t0)) * photon


sideband_rows = []
worst = {}
for d in (1.5, 6.0, 12.0):
    photon = HBAR / traversal_time(d)           # omega tau = 1
    up, down = sideband(d, 1, photon), sideband(d, -1, photon)
    law_up, law_down = np.exp(1) - 1, 1 - np.exp(-1)
    worst[d] = max(abs(up / law_up - 1), abs(down / law_down - 1))
    assert worst[d] < 1.5 / (kappa * d)         # expected order 1/(kappa d)
    sideband_rows.append((d, up, law_up, down, law_down))
assert worst[12.0] < 0.2 * worst[1.5]

# --- Silicon channel: rough inputs ---------------------------------------
drop = 1.0                                      # V across the oxide
eps_oxide, eps_silicon, eps_fast = 3.9, 11.7, 2.1
m_long, m_trans = 0.92, 0.19
gap, phonon, roughness, temperature = 9.0, 0.15, 0.1, 300.0
breakdown = 10.0                                # MV/cm, rough lower figure
field = drop / thickness                        # V/nm
silicon_field = field * eps_oxide / eps_silicon
subband = (-ai_zeros(1)[0][0] * (H2M / (2 * m_long))**(1 / 3)
           * silicon_field**(2 / 3))

# --- Static response time and interface correction -----------------------


def static_time(d, energy, lead_mass, step=1e-3):
    high = matched_state(energy, energy + phi + step, d, lead_mass)[0]
    low = matched_state(energy, energy + phi - step, d, lead_mass)[0]
    return HBAR * abs(np.log(high / low)) / (2 * step)


def interface_factor(d, energy, lead_mass):
    k = np.sqrt(2 * lead_mass * energy / H2M)
    alpha = np.arctan2(kappa / mass, k / lead_mass)
    return abs(1 - np.exp(-2j * alpha) / (kappa * d))


for energy, lead_mass in ((subband, m_long), (1.5, 0.5), (8.0, 1.0)):
    numeric = static_time(thickness, energy, lead_mass)
    formula = tau * interface_factor(thickness, energy, lead_mass)
    assert abs(numeric / formula - 1) < 1e-5
    assert abs(numeric / tau - 1) < 1.001 / opacity
tau_interface = static_time(thickness, subband, m_long)
slow_photon = 1e-4
assert abs(sideband(thickness, 1, slow_photon) * HBAR / slow_photon
           / static_time(thickness, test_energy, mass) - 1) < 1e-3

# --- Phase time: saturates with thickness ---------------------------------


def phase_time(d, step=1e-4):
    top = subband + phi
    high = matched_state(subband + step, top, d, m_long)[0]
    low = matched_state(subband - step, top, d, m_long)[0]
    return HBAR * np.angle(high / low) / (2 * step)


phase_thin, phase_thick = phase_time(thickness), phase_time(2 * thickness)
assert abs(phase_thick / phase_thin - 1) < 1e-4
assert abs(static_time(2 * thickness, subband, m_long)
           - tau_interface - tau) < 0.02 * tau

# --- Oxide field: closed form against the integrated wave equation --------
field_factor = (2 * np.sqrt(phi) * (np.sqrt(phi) - np.sqrt(phi - drop))
                / drop)


def incident_with_field(d, shift):
    k_left = np.sqrt(2 * mass * test_energy / H2M)
    k_right = np.sqrt(2 * mass * (test_energy + drop) / H2M)

    def equation(x, y):
        height = phi + shift - drop * x / d
        return [y[1], 2 * mass * height / H2M * y[0]]
    run = solve_ivp(equation, (d, 0.0), [1 + 0j, 1j * k_right],
                    method="DOP853", rtol=1e-10, atol=1e-10)
    assert run.success
    return 0.5 * (run.y[0, -1] + run.y[1, -1] / (1j * k_left))


thick, shift = 24.0, 0.01
wave_time = HBAR * abs(np.log(incident_with_field(thick, shift)
                              / incident_with_field(thick, -shift))) / (2 * shift)
wave_factor = wave_time / traversal_time(thick)
assert abs(wave_factor - field_factor) < 0.01   # 1/(kappa d) is 0.0065
tau_field = tau * field_factor

# --- Two-band dispersion: formula against a matrix Hamiltonian -----------
coupling = np.sqrt(phi * (gap - phi)) / kappa


def two_band_decay(height):
    matrix = np.array([[0.0, gap - height], [-height, 0.0]]) / coupling
    return np.max(np.linalg.eigvals(matrix).imag)


two_band_factor = (1 - 2 * phi / gap) / (1 - phi / gap)
two_band_numeric = (HBAR * thickness * (two_band_decay(phi + 1e-3)
                    - two_band_decay(phi - 1e-3)) / 2e-3)
tau_two_band = tau * two_band_factor
assert abs(two_band_decay(phi) / kappa - 1) < 1e-10
assert abs(two_band_numeric / tau_two_band - 1) < 1e-5

# --- Image lowering, silicon on both sides: series against matching ------


def image_energy(z):
    r = (eps_fast - eps_silicon) / (eps_fast + eps_silicon)
    total = np.zeros_like(z)
    for n in range(60):
        total += r**(2 * n + 1) * (1 / (2 * n * thickness + 2 * z)
                 + 1 / (2 * (n + 1) * thickness - 2 * z))
        total += r**(2 * n + 2) / ((n + 1) * thickness)
    return COULOMB / (2 * eps_fast) * total


def induced_potential(q, z):
    minus, plus = eps_fast - eps_silicon, eps_fast + eps_silicon
    decay = np.exp(-q * thickness)
    matrix = np.array([[minus * decay, -plus], [plus, -minus * decay]])
    source = np.array([-minus * np.exp(-q * z),
                       minus * np.exp(-q * (thickness - z))])
    a, b = np.linalg.solve(matrix, source)
    return a * np.exp(-q * (thickness - z)) + b * np.exp(-q * z)


for place in (0.5, 0.75):
    matched = (COULOMB / (2 * eps_fast)
               * quad(induced_potential, 0, 80, args=(place,), limit=200)[0])
    assert abs(matched / image_energy(np.array([place]))[0] - 1) < 1e-6
image_middle = image_energy(np.array([thickness / 2]))[0]

count = 200000
grid = (np.arange(count) + 0.5) * thickness / count
image_grid = image_energy(grid)


def profile_time(height):
    inside = height[height > 0]                 # between turning points
    local_kappa = np.sqrt(2 * mass * inside / H2M)
    return HBAR * mass / H2M * np.sum(1 / local_kappa) * thickness / count


assert abs(profile_time(phi - field * grid) / tau_field - 1) < 1e-6
tau_image = profile_time(phi + image_grid)
tau_combined = profile_time(phi - subband - field * grid + image_grid)

# --- Subband, degeneracy, temperature, roughness --------------------------
tau_subband = tau * np.sqrt(phi / (phi - subband))
density = eps_oxide * sc.epsilon_0 * field * 1e9 / sc.e * 1e-18   # 1/nm^2
fermi = density * np.pi * H2M / (2 * m_trans)   # two valleys, two spins
thermal = sc.k * temperature / sc.e


def in_plane_change(energy):
    lowered = phi - energy * (1 - m_trans / mass)
    return 100 * (np.sqrt(phi / lowered) - 1)


mean_thickness = thickness - 2 * kappa * roughness**2


def rough_weight(d):
    return np.exp(-(d - thickness)**2 / (2 * roughness**2)
                  - 2 * kappa * (d - thickness))


norm = quad(rough_weight, 0.5, 2.5, points=[mean_thickness])[0]
moment = quad(lambda d: d * rough_weight(d), 0.5, 2.5,
              points=[mean_thickness])[0]
assert abs(moment / norm - mean_thickness) < 1e-6
tau_rough = traversal_time(mean_thickness)

assert 0.9 < tau < 1.1                          # the claimed femtosecond
assert drop < phi                               # direct tunnelling regime
assert 0.4 < tau_two_band / tau and tau_combined / tau < 2.0

print(f"thickness {thickness:.1f} nm")
print(f"tunnelling mass {mass:.2f} electron masses")
print(f"amplitude decay {kappa:.2f} 1/nm")
print(f"implied barrier height {phi:.3f} eV")
print(f"traversal time {tau:.3f} fs")
print(f"traversal time {tau * 1e-15 / sc.value('atomic unit of time'):.1f}"
      " atomic units")
print(f"effective speed d/tau {thickness / tau:.3f} nm/fs")
print(f"opacity kappa d {opacity:.2f}")
print(f"exponential factor exp(-2 kappa d) {np.exp(-2 * opacity):.2e}")
print(f"crossover energy hbar/tau {HBAR / tau:.3f} eV")
print(f"sideband test energy {test_energy:.2f} eV, lead mass {mass:.2f}")
print("sidebands at omega tau = 1, in units V1/(2 hbar omega):")
for d, up, law_up, down, law_down in sideband_rows:
    print(f" d {d:.1f} nm: up {up:.4f} (law {law_up:.4f}),"
          f" down {down:.4f} (law {law_down:.4f})")
print(f"bound on interface correction {100 / opacity:.1f} %")
print(f"time with silicon interfaces {tau_interface:.3f} fs")
print(f"phase time at {thickness:.1f} nm {phase_thin:.4f} fs")
print(f"phase time at {2 * thickness:.1f} nm {phase_thick:.4f} fs")
print(f"rough oxide drop {drop:.1f} V")
print(f"oxide field {10 * field:.2f} MV/cm")
print(f"rough breakdown field {breakdown:.0f} MV/cm")
print(f"leading-order time with oxide field {tau_field:.3f} fs")
print(f"field factor: formula {field_factor:.4f}, wave {wave_factor:.4f}")
print(f"rough oxide gap {gap:.1f} eV")
print(f"symmetric two-band factor {two_band_factor:.3f}")
print(f"symmetric two-band time {tau_two_band:.3f} fs")
print(f"rough permittivities: oxide static {eps_oxide:.1f},"
      f" oxide electronic {eps_fast:.1f}, silicon {eps_silicon:.1f}")
print(f"image energy at mid-oxide {image_middle:.3f} eV")
print(f"leading-order time with image lowering {tau_image:.3f} fs")
print(f"rough oxide phonon energy {phonon:.2f} eV")
print(f"phonon frequency times tau {phonon * tau / HBAR:.3f}")
print(f"silicon masses: normal {m_long:.2f}, in-plane {m_trans:.2f}")
print(f"silicon surface field {10 * silicon_field:.2f} MV/cm")
print(f"triangular-well subband energy {subband:.3f} eV")
print(f"time if kappa is for the band edge {tau_subband:.3f} fs")
print(f"channel density {density * 1e14:.2e} 1/cm2")
print(f"zero-temperature one-subband Fermi energy {fermi:.3f} eV")
print(f"change of time at Fermi energy {in_plane_change(fermi):.2f} %")
print(f"temperature {temperature:.0f} K, thermal energy {thermal:.4f} eV")
print(f"change of time at thermal energy {in_plane_change(thermal):.2f} %")
print(f"rough thickness spread {roughness:.2f} nm")
print(f"transmission-weighted thickness {mean_thickness:.3f} nm")
print(f"time with roughness {tau_rough:.3f} fs")
print(f"leading-order time with field, image and subband {tau_combined:.3f} fs")
print("no test failed")
```

It prints:

```
thickness 1.5 nm
tunnelling mass 0.50 electron masses
amplitude decay 6.40 1/nm
implied barrier height 3.121 eV
traversal time 1.012 fs
traversal time 41.8 atomic units
effective speed d/tau 1.482 nm/fs
opacity kappa d 9.60
exponential factor exp(-2 kappa d) 4.59e-09
crossover energy hbar/tau 0.650 eV
sideband test energy 1.50 eV, lead mass 0.50
sidebands at omega tau = 1, in units V1/(2 hbar omega):
 d 1.5 nm: up 1.8204 (law 1.7183), down 0.6771 (law 0.6321)
 d 6.0 nm: up 1.7472 (law 1.7183), down 0.6422 (law 0.6321)
 d 12.0 nm: up 1.7330 (law 1.7183), down 0.6371 (law 0.6321)
bound on interface correction 10.4 %
time with silicon interfaces 1.108 fs
phase time at 1.5 nm 0.5250 fs
phase time at 3.0 nm 0.5250 fs
rough oxide drop 1.0 V
oxide field 6.67 MV/cm
rough breakdown field 10 MV/cm
leading-order time with oxide field 1.110 fs
field factor: formula 1.0963, wave 1.0970
rough oxide gap 9.0 eV
symmetric two-band factor 0.469
symmetric two-band time 0.475 fs
rough permittivities: oxide static 3.9, oxide electronic 2.1, silicon 11.7
image energy at mid-oxide -0.241 eV
leading-order time with image lowering 1.104 fs
rough oxide phonon energy 0.15 eV
phonon frequency times tau 0.231
silicon masses: normal 0.92, in-plane 0.19
silicon surface field 2.22 MV/cm
triangular-well subband energy 0.297 eV
time if kappa is for the band edge 1.064 fs
channel density 1.44e+13 1/cm2
zero-temperature one-subband Fermi energy 0.091 eV
change of time at Fermi energy 0.91 %
temperature 300 K, thermal energy 0.0259 eV
change of time at thermal energy 0.26 %
rough thickness spread 0.10 nm
transmission-weighted thickness 1.372 nm
time with roughness 0.926 fs
leading-order time with field, image and subband 1.311 fs
no test failed
```
